# Competing spin-orbit contributions to the conduction-band splitting at K: a numerical check

```python
"""Conduction-band spin splitting at K of a 2H monolayer MX2.

Result under test (Delta = E_up - E_down, second order in spin-orbit coupling):
  Delta = -lx b^2 + 1.5 a^2 lm^2 (1/D_minus - 1/D_plus)
          + sqrt(3) a b lm lx R_dp + 0.5 b^2 lx^2 R_pp
a, b: amplitudes of metal d_0 and mirror-even chalcogen p_-1 in the band state;
lm, lx: metal and chalcogen couplings in lambda L.S; D_plus, D_minus: effective
energy denominators of mirror-odd d_+1, d_-1; R: resolvent of the d_+1, p_z pair.
The reference is a 22-state lattice Hamiltonian made from Cartesian tensors.
Energies in eV, lengths in angstrom.
"""
import numpy as np
from scipy.linalg import block_diag
from scipy.optimize import brentq
from scipy.constants import k as k_boltzmann, e as charge

LATTICE, HEIGHT = 3.16, 1.56
BASE = dict(pds=2.8, pdp=-0.8, dds=-0.8, ddp=0.2, ddd=0.2, pps=0.6, ppp=-0.2,
            e0=-1.1, e1=-3.5, e2=-2.3, ex=-4.4, ez=-3.8)
LAMBDA_X = 0.05
METALS = {"Mo-like": 0.08, "W-like": 0.21}
K_POINT = np.array([4 * np.pi / (3 * LATTICE), 0.0])

# Real d orbitals as normalized traceless symmetric tensors: z2, xz, yz, xy, x2-y2
r2 = np.sqrt(2)
Q = np.array([np.diag([-1, -1, 2]) / np.sqrt(6),
              np.array([[0, 0, 1], [0, 0, 0], [1, 0, 0]]) / r2,
              np.array([[0, 0, 0], [0, 0, 1], [0, 1, 0]]) / r2,
              np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]]) / r2,
              np.diag([1, -1, 0]) / r2])
levi = np.zeros((3, 3, 3))
for i, j, m in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, m], levi[i, m, j] = 1, -1
L_P = -1j * levi
L_D = np.array([[[np.trace(qa @ (l @ qb - qb @ l)) for qb in Q] for qa in Q]
                for l in L_P])
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def hop_dp(n, p):
    qn = Q @ n
    q = qn @ n
    return (p["pds"] * np.sqrt(1.5) * np.outer(q, n)
            + p["pdp"] * r2 * (qn - np.outer(q, n)))


def hop_dd(n, p):
    qn = Q @ n
    q = qn @ n
    sigma = 1.5 * np.outer(q, q)
    pi = 2 * (qn @ qn.T - np.outer(q, q))
    return p["dds"] * sigma + p["ddp"] * pi + p["ddd"] * (np.eye(5) - sigma - pi)


def hop_pp(n, p):
    return p["ppp"] * np.eye(3) + (p["pps"] - p["ppp"]) * np.outer(n, n)


def orbital_hamiltonian(k, p):
    h = np.zeros((11, 11), complex)
    h[:5, :5] = np.diag([p["e0"], p["e1"], p["e1"], p["e2"], p["e2"]])
    for start in (5, 8):
        h[start:start + 3, start:start + 3] = np.diag([p["ex"], p["ex"], p["ez"]])
    for angle in np.arange(6) * np.pi / 3:
        n = np.array([np.cos(angle), np.sin(angle), 0])
        phase = np.exp(1j * LATTICE * (k @ n[:2]))
        h[:5, :5] += phase * hop_dd(n, p)
        for start in (5, 8):
            h[start:start + 3, start:start + 3] += phase * hop_pp(n, p)
    for start, sign in ((5, 1), (8, -1)):
        for angle in -np.pi / 2 + np.arange(3) * 2 * np.pi / 3:
            bond = np.array([LATTICE / np.sqrt(3) * np.cos(angle),
                             LATTICE / np.sqrt(3) * np.sin(angle), sign * HEIGHT])
            block = np.exp(1j * (k @ bond[:2])) * hop_dp(bond / np.linalg.norm(bond), p)
            h[:5, start:start + 3] += block
            h[start:start + 3, :5] += block.conj().T
    vertical = hop_pp(np.array([0, 0, 1.0]), p)
    h[5:8, 8:11] += vertical
    h[8:11, 5:8] += vertical
    return h


def full_levels(lm, lx, p=BASE, k=K_POINT, flips=True, field=0.0):
    """Return conduction (up, down), valence (up, down), whole spectrum."""
    h0 = orbital_hamiltonian(k, p)
    states = np.linalg.eigh(h0)[1]
    h0 = h0 + np.diag([0] * 5 + [field * HEIGHT] * 3 + [-field * HEIGHT] * 3)
    h = np.kron(h0, np.eye(2))
    for axis in ((0, 1, 2) if flips else (2,)):
        ang = block_diag(lm * L_D[axis], lx * L_P[axis], lx * L_P[axis])
        h = h + np.kron(ang, PAULI[axis] / 2)
    energy, vectors = np.linalg.eigh(h)
    chosen = []
    for band in (7, 6):          # seven filled orbital bands
        for spin in ([1, 0], [0, 1]):
            trial = np.kron(states[:, band], spin)
            chosen.append(energy[np.argmax(abs(trial.conj() @ vectors))])
    return chosen[:2], chosen[2:], energy


def full_split(*args, **kwargs):
    up, down = full_levels(*args, **kwargs)[0]
    return up - down


def k_parameters(p=BASE):
    """Closed-form energies and couplings at K."""
    length = np.hypot(LATTICE / np.sqrt(3), HEIGHT)
    s, c = LATTICE / np.sqrt(3) / length, HEIGHT / length
    vs, vp = p["pds"], p["pdp"]
    q = dict(s=s, c=c)
    q["G0"] = 3 * s * ((c**2 - s**2 / 2) * vs - np.sqrt(3) * c**2 * vp)
    q["Gp"] = -3 * s * (np.sqrt(3) * c**2 * vs + (1 - 2 * c**2) * vp)
    q["Gm"] = -3 / r2 * s**2 * c * (np.sqrt(3) * vs - 2 * vp)
    q["d0"] = p["e0"] - 0.75 * (p["dds"] + 3 * p["ddd"])
    q["d1"] = p["e1"] - 1.5 * (p["ddp"] + p["ddd"])
    planar = p["ex"] - 1.5 * (p["pps"] + p["ppp"])
    q["p_even"], q["p_odd"] = planar + p["ppp"], planar - p["ppp"]
    q["pz_odd"] = p["ez"] - 3 * p["ppp"] + p["pps"]
    half = (q["d0"] - q["p_even"]) / 2
    q["Ec"] = (q["d0"] + q["p_even"]) / 2 + np.hypot(half, q["G0"])
    ratio = q["G0"] / (q["Ec"] - q["p_even"])
    q["a"] = 1 / np.sqrt(1 + ratio**2)
    q["b"] = ratio * q["a"]
    q["Dp"] = q["d1"] - q["Ec"] + q["Gp"]**2 / (q["Ec"] - q["pz_odd"])
    q["Dm"] = q["d1"] - q["Ec"] + q["Gm"]**2 / (q["Ec"] - q["p_odd"])
    det = (q["Ec"] - q["d1"]) * (q["Ec"] - q["pz_odd"]) - q["Gp"]**2
    q["Rdp"], q["Rpp"] = q["Gp"] / det, (q["Ec"] - q["d1"]) / det
    return q


def formula_terms(lm, lx, p=BASE):
    q = k_parameters(p)
    a, b = q["a"], q["b"]
    return np.array([-lx * b**2,
                     1.5 * a**2 * lm**2 * (1 / q["Dm"] - 1 / q["Dp"]),
                     np.sqrt(3) * a * b * lm * lx * q["Rdp"],
                     0.5 * b**2 * lx**2 * q["Rpp"]])


def closed_blocks(lm, lx):
    """Four-state blocks holding the spin-up and spin-down band states."""
    q = k_parameters()
    f, g = lm * np.sqrt(1.5), lx / r2
    up = np.array([[q["d0"], q["G0"], f, 0],
                   [q["G0"], q["p_even"] - lx / 2, 0, g],
                   [f, 0, q["d1"] - lm / 2, q["Gp"]],
                   [0, g, q["Gp"], q["pz_odd"]]])
    down = np.array([[q["d0"], q["G0"], f, 0],
                     [q["G0"], q["p_even"] + lx / 2, 0, 0],
                     [f, 0, q["d1"] - lm / 2, q["Gm"]],
                     [0, 0, q["Gm"], q["p_odd"] + lx / 2]])
    return np.linalg.eigvalsh(up), np.linalg.eigvalsh(down)


q = k_parameters()
orbital_levels = np.linalg.eigvalsh(orbital_hamiltonian(K_POINT, BASE))
assert abs(orbital_levels[7] - q["Ec"]) < 1e-9

# Closed blocks against the complete spectrum, and time reversal between valleys
for lm in METALS.values():
    (e_up, e_down), _, spectrum = full_levels(lm, LAMBDA_X)
    block_up, block_down = closed_blocks(lm, LAMBDA_X)
    for level in np.concatenate([block_up, block_down]):
        assert np.min(abs(spectrum - level)) < 1e-9
    assert abs(block_up[2] - e_up) < 1e-9 and abs(block_down[2] - e_down) < 1e-9
    assert abs(full_split(lm, LAMBDA_X, k=-K_POINT) + e_up - e_down) < 1e-9

# A formula complete through second order leaves a cubic remainder
lw = METALS["W-like"]
remainder = [full_split(lw * x, LAMBDA_X * x) - formula_terms(lw * x, LAMBDA_X * x).sum()
             for x in (1 / 32, 1 / 64)]
remainder_ratio = remainder[0] / remainder[1]
assert 7.5 < remainder_ratio < 8.5

# Without spin flips only the chalcogen first-order splitting survives
no_flip = full_split(lw, LAMBDA_X, flips=False)
assert abs(no_flip - full_split(0.0, LAMBDA_X, flips=False)) < 1e-10
assert abs(no_flip + LAMBDA_X * q["b"]**2) < 1e-6

# Without chalcogen coupling the splitting is quadratic in the metal coupling
metal_ratio = full_split(0.02, 0.0) / full_split(0.01, 0.0)
assert 3.8 < metal_ratio < 4.2

# Lowering chalcogen p_z reverses the order of D_plus, D_minus and the metal term
lowered = dict(BASE, ez=BASE["ez"] - 1.2)
q_low = k_parameters(lowered)
assert 0 < q["Dm"] < q["Dp"] and 0 < q_low["Dp"] < q_low["Dm"]
assert full_split(0.02, 0.0) > 0 > full_split(0.02, 0.0, p=lowered)

# Metal coupling at which the spin order reverses
critical_formula = brentq(lambda x: formula_terms(x, LAMBDA_X).sum(), 0.05, 0.20)
critical_full = brentq(lambda x: full_split(x, LAMBDA_X), 0.05, 0.20)
assert abs(critical_formula / critical_full - 1) < 0.05

print(f"lattice constant, X height: {LATTICE:.2f}, {HEIGHT:.2f} angstrom")
print(f"V_pd sigma, pi: {BASE['pds']:.2f}, {BASE['pdp']:.2f} eV")
print(f"V_dd sigma, pi, delta: {BASE['dds']:.2f}, {BASE['ddp']:.2f}, {BASE['ddd']:.2f} eV")
print(f"V_pp sigma, pi: {BASE['pps']:.2f}, {BASE['ppp']:.2f} eV")
print(f"on-site d0, d1, d2: {BASE['e0']:.2f}, {BASE['e1']:.2f}, {BASE['e2']:.2f} eV")
print(f"on-site p_xy, p_z: {BASE['ex']:.2f}, {BASE['ez']:.2f} eV")
print(f"bond sine s, cosine c: {q['s']:.4f}, {q['c']:.4f}")
print(f"G_0, G_+, G_-: {q['G0']:.4f}, {q['Gp']:.4f}, {q['Gm']:.4f} eV")
print(f"K energies d0, d1: {q['d0']:.3f}, {q['d1']:.3f} eV")
print(f"K energies p_-1 even, p_1 odd, p_z odd: {q['p_even']:.3f}, "
      f"{q['p_odd']:.3f}, {q['pz_odd']:.3f} eV")
print(f"E_c: {q['Ec']:.4f} eV; orbital gap at K: {orbital_levels[7]-orbital_levels[6]:.3f} eV")
print(f"weights a^2, b^2: {q['a']**2:.4f}, {q['b']**2:.4f}")
print(f"D_+, D_-: {q['Dp']:.4f}, {q['Dm']:.4f} eV")
print(f"R_dp, R_pp: {q['Rdp']:.4f}, {q['Rpp']:.4f} 1/eV")
for name, energy_p, coupling in (("+", q["pz_odd"], q["Gp"]), ("-", q["p_odd"], q["Gm"])):
    odd = np.linalg.eigvalsh([[q["d1"], coupling], [coupling, energy_p]]) - q["Ec"]
    print(f"odd levels ({name}) from E_c: {odd[0]:.3f}, {odd[1]:.3f} eV")
print(f"p_z lowered 1.2 eV: D_+, D_-: {q_low['Dp']:.3f}, {q_low['Dm']:.3f} eV")
print(f"remainder ratio on halving couplings: {remainder_ratio:.3f}")
print(f"metal-only splitting ratio on doubling: {metal_ratio:.3f}")
print(f"critical metal coupling, formula: {1000*critical_formula:.1f} meV")
print(f"critical metal coupling, full: {1000*critical_full:.1f} meV")

thermal = k_boltzmann * 300 / charge
density = 1e13
k_fermi = np.sqrt(np.pi * density) * 1e-8   # two spins, two valleys; 1/angstrom
velocity = 3.5                              # rough round value, eV angstrom
print(f"chalcogen coupling: {1000*LAMBDA_X:.1f} meV; kT at 300 K: {1000*thermal:.2f} meV")
print(f"density: {density:.1e} cm^-2; k_F: {k_fermi:.4f} 1/angstrom")
print(f"two-band velocity parameter: {velocity:.2f} eV angstrom")

for name, lm in METALS.items():
    terms = formula_terms(lm, LAMBDA_X)
    (cu, cd), (vu, vd), _ = full_levels(lm, LAMBDA_X)
    exact = cu - cd
    assert abs(terms.sum() - exact) < max(0.0005, 0.2 * abs(exact))
    field_change = full_split(lm, LAMBDA_X, field=0.01) - exact   # 1 MV/cm
    moved = full_split(lm, LAMBDA_X, p=dict(BASE, e1=BASE["e1"] + 0.2)) - exact

    def unequal_rise(wave, gap_up=cu - vu, gap_down=cd - vd):
        return (np.hypot(gap_up / 2, velocity * wave) - gap_up / 2
                - np.hypot(gap_down / 2, velocity * wave) + gap_down / 2)

    print(f"{name}: metal coupling {1000*lm:.1f} meV")
    print(f"  first-order chalcogen: {1000*terms[0]:.3f} meV")
    print(f"  second-order metal: {1000*terms[1]:.3f} meV")
    print(f"  mixed: {1000*terms[2]:.3f} meV; second-order X: {1000*terms[3]:.3f} meV")
    print(f"  Delta formula: {1000*terms.sum():.3f} meV; full: {1000*exact:.3f} meV")
    print(f"  valence splitting up-down, full: {1000*(vu-vd):.1f} meV")
    print(f"  change at 1 MV/cm: {1e6*field_change:.3f} ueV")
    print(f"  change, odd d level +0.2 eV: {1000*moved:.3f} meV")
    print(f"  upper/lower Boltzmann ratio, 300 K: {np.exp(-abs(exact)/thermal):.3f}")
    print(f"  two-band change at k_F: {1000*unequal_rise(k_fermi):.3f} meV")
    if exact < 0:
        crossing = brentq(lambda x: exact + unequal_rise(x), 0.0, 0.5)
        print(f"  two-band branch crossing: {crossing:.4f} 1/angstrom")

assert full_split(METALS["Mo-like"], LAMBDA_X) < 0 < full_split(lw, LAMBDA_X)
print("tests ok")
```

Running it gives:

```
lattice constant, X height: 3.16, 1.56 angstrom
V_pd sigma, pi: 2.80, -0.80 eV
V_dd sigma, pi, delta: -0.80, 0.20, 0.20 eV
V_pp sigma, pi: 0.60, -0.20 eV
on-site d0, d1, d2: -1.10, -3.50, -2.30 eV
on-site p_xy, p_z: -4.40, -3.80 eV
bond sine s, cosine c: 0.7600, 0.6499
G_0, G_+, G_-: 2.1868, -4.3870, -5.1363 eV
K energies d0, d1: -0.950, -4.100 eV
K energies p_-1 even, p_1 odd, p_z odd: -5.200, -4.800, -2.600 eV
E_c: -0.0258 eV; orbital gap at K: 1.698 eV
weights a^2, b^2: 0.8485, 0.1515
D_+, D_-: 3.4021, 1.4517 eV
R_dp, R_pp: 0.5009, -0.4652 1/eV
odd levels (+) from E_c: -7.775, 1.126 eV
odd levels (-) from E_c: -9.572, 0.724 eV
p_z lowered 1.2 eV: D_+, D_-: 1.025, 1.452 eV
remainder ratio on halving couplings: 7.865
metal-only splitting ratio on doubling: 4.017
critical metal coupling, formula: 109.0 meV
critical metal coupling, full: 108.7 meV
chalcogen coupling: 50.0 meV; kT at 300 K: 25.85 meV
density: 1.0e+13 cm^-2; k_F: 0.0560 1/angstrom
two-band velocity parameter: 3.50 eV angstrom
Mo-like: metal coupling 80.0 meV
  first-order chalcogen: -7.577 meV
  second-order metal: 3.217 meV
  mixed: 1.244 meV; second-order X: -0.088 meV
  Delta formula: -3.204 meV; full: -3.197 meV
  valence splitting up-down, full: 158.9 meV
  change at 1 MV/cm: -0.456 ueV
  change, odd d level +0.2 eV: -0.606 meV
  upper/lower Boltzmann ratio, 300 K: 0.884
  two-band change at k_F: 2.093 meV
  two-band branch crossing: 0.0700 1/angstrom
W-like: metal coupling 210.0 meV
  first-order chalcogen: -7.577 meV
  second-order metal: 22.164 meV
  mixed: 3.267 meV; second-order X: -0.088 meV
  Delta formula: 17.765 meV; full: 17.536 meV
  valence splitting up-down, full: 416.7 meV
  change at 1 MV/cm: -2.069 ueV
  change, odd d level +0.2 eV: -3.718 meV
  upper/lower Boltzmann ratio, 300 K: 0.507
  two-band change at k_F: 5.344 meV
tests ok
```
